# Wavevector-dependent damping of a ferromagnetic chain and its dissipation bound: a program that tests the result

```python
# RESULT UNDER TEST: a ferromagnetic chain with onsite damping a0 and
# nearest-neighbour damping a1 has alpha(q) = a0 + 2 a1 cos(q d), and its
# dissipation is nonnegative for every motion only if |a1| <= a0/2.
# m: unit vectors; d: spacing; q: wavevector; gamma: gyromagnetic ratio;
# b: applied field; k: demagnetising field; j: exchange field per neighbour.
# Equation of motion: dm_i/dt = -gamma m_i x B_i + m_i x sum_j A_ij dm_j/dt.
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq

rng = np.random.default_rng(4)


def neighbours(n, ring):
    adj = np.eye(n, k=1) + np.eye(n, k=-1)
    if ring:
        adj[0, -1] = adj[-1, 0] = 1.0
    return adj


def implicit_matrix(m, damping):
    n = len(m)
    cross = np.zeros((n, 3, 3))
    cross[:, 0, 1], cross[:, 0, 2] = -m[:, 2], m[:, 1]
    cross[:, 1, 0], cross[:, 1, 2] = m[:, 2], -m[:, 0]
    cross[:, 2, 0], cross[:, 2, 1] = -m[:, 1], m[:, 0]
    coupling = np.einsum('ij,iab->iajb', damping, cross)
    return np.eye(3 * n) - coupling.reshape(3 * n, 3 * n)


def velocity(m, damping, b, k, j):
    # Reduced units with gamma = 1, periodic chain.
    field = j * (np.roll(m, 1, axis=0) + np.roll(m, -1, axis=0))
    field[:, 2] += b - k * m[:, 2]
    torque = -np.cross(m, field)
    v = np.linalg.solve(implicit_matrix(m, damping), torque.ravel())
    return v.reshape(m.shape)


def energy(m, b, k, j):
    return (-j * np.sum(m * np.roll(m, 1, axis=0))
            - b * m[:, 2].sum() + 0.5 * k * np.sum(m[:, 2]**2))


def random_spins(n):
    m = rng.normal(size=(n, 3))
    return m / np.linalg.norm(m, axis=1)[:, None]


b, k, j = 1.0, 0.5, 1.0

# Spin-wave spectrum: numerical Jacobian of the full nonlinear equation.
n = 12
a0_test, a1_test = 0.3, 0.1
A = a0_test * np.eye(n) + a1_test * neighbours(n, True)
uniform = np.tile([0.0, 0.0, 1.0], (n, 1))
jac = np.zeros((2 * n, 2 * n))
h = 1e-5
for col in range(2 * n):
    step = np.zeros((n, 3))
    step[col // 2, col % 2] = h
    diff = (velocity(uniform + step, A, b, k, j)
            - velocity(uniform - step, A, b, k, j)) / (2 * h)
    jac[:, col] = diff[:, :2].ravel()
eig = np.linalg.eigvals(jac)
eig = eig[eig.imag > 0]
eig = eig[np.argsort(eig.imag)]
qd = 2 * np.pi * np.arange(n) / n
alpha_q = a0_test + 2 * a1_test * np.cos(qd)
omega_q = b - k + 2 * j * (1 - np.cos(qd))
pred = (1j - alpha_q) * omega_q / (1 + alpha_q**2)
pred = pred[np.argsort(pred.imag)]
spectrum_error = np.max(np.abs(eig - pred))
assert len(eig) == n and spectrum_error < 1e-7

# Energy balance in noncollinear states, by differentiating the energy.
balance_error = 0.0
for trial in range(20):
    m = random_spins(n)
    v = velocity(m, A, b, k, j)
    rate = (energy(m + h * v, b, k, j) - energy(m - h * v, b, k, j)) / (2 * h)
    loss = np.einsum('ij,ia,ja->', A, v, v)
    balance_error = max(balance_error, abs(rate + loss) / abs(loss))
assert balance_error < 1e-6

# Unique velocities for strong damping placed exactly at the bound.
strong = 2.0 * np.eye(n) + 1.0 * neighbours(n, True)
norm_strong = np.linalg.norm(strong, 2)
smallest = min(np.linalg.svd(implicit_matrix(random_spins(n), strong),
                             compute_uv=False)[-1] for trial in range(50))
assert smallest >= 1 / (1 + norm_strong) - 1e-10


# Largest allowed |a1|/a0, from the smallest eigenvalue of the matrix.
def limit(size, ring, sign):
    adj = neighbours(size, ring)
    return brentq(lambda s: np.linalg.eigvalsh(
        np.eye(size) + sign * s * adj)[0], 0.0, 1.5)


ring_plus, ring_minus = limit(12, True, 1), limit(12, True, -1)
assert abs(ring_plus - 0.5) < 1e-9 and abs(ring_minus - 0.5) < 1e-9
for size in (2, 3, 8, 100):
    expected = 1 / (2 * np.cos(np.pi / (size + 1)))
    assert abs(limit(size, False, 1) - expected) < 1e-9
    assert abs(limit(size, False, -1) - expected) < 1e-9
for size in (3, 5, 9):
    assert abs(limit(size, True, 1) - 1 / (2 * np.cos(np.pi / size))) < 1e-9
    assert abs(limit(size, True, -1) - 0.5) < 1e-9

# A positive second-neighbour term can permit a first-neighbour term above
# one half; a negative one can tighten the limit.
shift = np.roll(np.eye(64), 1, axis=0)
longer = np.eye(64) + (shift + shift.T) / np.sqrt(2)
longer += 0.25 * (shift @ shift + shift.T @ shift.T)
longer_min = np.linalg.eigvalsh(longer)[0]
assert longer_min > -1e-12


# Nonlinear time evolution of a weak staggered wave on both sides of the bound.
def staggered_run(a0, a1, total_time=8.0, steps=1600):
    size = 8
    signs = (-1.0)**np.arange(size)
    damping = a0 * np.eye(size) + a1 * neighbours(size, True)
    m = np.column_stack([1e-4 * signs, np.zeros(size), np.ones(size)])
    m /= np.linalg.norm(m, axis=1)[:, None]

    def amplitude(x):
        return np.hypot(signs @ x[:, 0], signs @ x[:, 1]) / size

    start_amp, start_energy = amplitude(m), energy(m, b, k, j)
    dt = total_time / steps
    for count in range(steps):
        k1 = velocity(m, damping, b, k, j)
        k2 = velocity(m + dt * k1 / 2, damping, b, k, j)
        k3 = velocity(m + dt * k2 / 2, damping, b, k, j)
        k4 = velocity(m + dt * k3, damping, b, k, j)
        m = m + dt * (k1 + 2 * k2 + 2 * k3 + k4) / 6
    growth = np.log(amplitude(m) / start_amp) / total_time
    return growth, energy(m, b, k, j) - start_energy


rates = []
for a1_run in (0.04, 0.08):
    growth, energy_change = staggered_run(0.1, a1_run)
    edge = 0.1 - 2 * a1_run
    expected = -edge * (b - k + 4 * j) / (1 + edge**2)
    assert abs(growth - expected) < 1e-4
    assert np.sign(energy_change) == np.sign(expected)
    rates.append((growth, expected))

# Film example: rough values for a soft nickel-iron alloy, in SI units, g = 2.
# Each layer moves rigidly as one site of the chain, with nearest-layer exchange.
# Motion within the layers can lower the limits on a1 found here.
d, Ms, stiffness, B = 0.2e-9, 8.0e5, 12e-12, 1.5
layers, a0, a1, a1_bad = 100, 0.006, 0.001, 0.004
sigma, tau, T = 4e6, 10e-15, 300.0
gamma = 2 * const.physical_constants['Bohr magneton'][0] / const.hbar
demag = const.mu_0 * Ms
exchange = 2 * stiffness / (Ms * d**2)
thickness = layers * d

# The layer coupling must reproduce the continuum energy of a slow spiral.
angles = 1e-3 * np.arange(1001)
spiral = np.column_stack([np.cos(angles), np.sin(angles)])
bond = np.mean(1 - np.sum(spiral[1:] * spiral[:-1], axis=1))
assert abs(exchange * Ms * bond / (stiffness * (1e-3 / d)**2) - 1) < 1e-6


def alpha(x, neighbour=a1):
    return a0 + 2 * neighbour * np.cos(x)


def omega(x):
    return gamma * (B - demag + 2 * exchange * (1 - np.cos(x)))


# Full open-film modes against first-order surface corrections.
adj = neighbours(layers, False)
laplacian = np.diag(adj.sum(axis=1)) - adj
W = gamma * ((B - demag) * np.eye(layers) + exchange * laplacian)
A_film = a0 * np.eye(layers) + a1 * adj
modes = np.linalg.eigvals(np.linalg.solve(np.eye(layers) - 1j * A_film, 1j * W))
modes = modes[np.argsort(modes.imag)]
film_alpha = -modes.real / modes.imag
x1 = np.pi / layers
for p in (0, 1, 2, 10, 50):
    x = p * x1
    surface = -(2 if p == 0 else 4) * a1 / layers * np.cos(x / 2)**2
    assert abs(film_alpha[p] - alpha(x) - surface) < 1e-8

# At fixed resonance damping a positive neighbour term is capped at one quarter
# of it; a negative one has no cap.
ring = neighbours(12, True)
cap = brentq(lambda t: np.linalg.eigvalsh(
    (alpha(0) - 2 * t) * np.eye(12) + t * ring)[0], 0, alpha(0))
assert abs(cap - alpha(0) / 4) < 1e-10
long_wave = (alpha(0) - alpha(0.01)) / 0.01**2
assert abs(long_wave / a1 - 1) < 1e-4

# Eddy damping: Faraday field integrated through the film, zero net current.
z = (np.arange(20000) + 0.5) / 20000


def eddy_shape(profile):
    electric = (np.cumsum(profile) - 0.5 * profile) / len(z)
    return np.var(electric) / np.mean(profile**2)


shape0, shape1 = eddy_shape(np.ones_like(z)), eddy_shape(np.cos(np.pi * z))
assert abs(shape0 - 1 / 12) < 1e-7
assert abs(shape1 - (1 - 8 / np.pi**2) / np.pi**2) < 1e-7
eddy_scale = gamma * const.mu_0**2 * Ms * sigma * thickness**2
eddy0, eddy1 = eddy_scale * shape0, eddy_scale * shape1

edge_energy = const.hbar * omega(np.pi)
ratio = edge_energy / (const.k * T)
x_tau = brentq(lambda x: omega(x) * tau - 1, 0, np.pi)
x_bad = np.arccos(-a0 / (2 * a1_bad))
assert abs(alpha(x_bad, a1_bad)) < 1e-12
bad_edge = alpha(np.pi, a1_bad)
growth_time = (1 + bad_edge**2) / (-bad_edge * omega(np.pi))

print(f"Spectrum test, largest error (reduced units): {spectrum_error:.1e}")
print(f"Energy-balance test, largest relative error: {balance_error:.1e}")
print(f"Smallest singular value at strong damping: {smallest:.3f}")
print(f"  its guaranteed lower bound: {1 / (1 + norm_strong):.3f}")
print(f"Even ring, limit of +a1/a0: {ring_plus:.6f}")
print(f"Even ring, limit of -a1/a0: {ring_minus:.6f}")
for size in (2, 3, 8, 100):
    print(f"Open chain of {size} sites, limit of |a1|/a0: "
          f"{limit(size, False, 1):.6f}")
print(f"Ring of 3 sites, limit of +a1/a0: {limit(3, True, 1):.6f}")
print(f"Second-neighbour example, a1/a0: {longer[0, 1]:.4f}")
print(f"Second-neighbour example, a2/a0: {longer[0, 2]:.4f}")
for label, pair in zip(("Allowed", "Forbidden"), rates):
    print(f"{label} run, growth rate measured, predicted (reduced): "
          f"{pair[0]:.5f}, {pair[1]:.5f}")
print(f"Layer spacing: {d * 1e9:.2f} nm; layers: {layers}; "
      f"thickness: {thickness * 1e9:.1f} nm")
print(f"Magnetisation: {Ms / 1e3:.0f} kA/m")
print(f"Exchange stiffness: {stiffness * 1e12:.0f} pJ/m")
print(f"Applied field: {B:.3f} T; demagnetising field: {demag:.3f} T")
print(f"Internal field: {B - demag:.3f} T")
print(f"Exchange field per neighbour: {exchange:.1f} T")
print(f"Gyromagnetic ratio: {gamma:.4e} rad/(s T)")
print(f"Chosen a0: {a0:.4f}; chosen a1: {a1:.4f}")
print(f"Largest allowed |a1| at this a0: {ring_plus * a0:.4f}")
print(f"Largest a1 at this resonance damping: {cap:.4f}")
for name, x in (("q=0", 0.0), ("q=pi/(100d)", x1),
                ("q=pi/(2d)", np.pi / 2), ("q=pi/d", np.pi)):
    life = (1 + alpha(x)**2) / (alpha(x) * omega(x))
    freq = omega(x) / (1 + alpha(x)**2) / (2 * np.pi)
    print(f"{name}: alpha {alpha(x):.7f}, frequency {freq / 1e9:.3f} GHz, "
          f"amplitude lifetime {life * 1e12:.5g} ps")
print(f"Long-wave coefficient a1 d^2: {a1 * d**2 * 1e18:.2e} nm^2")
print(f"Its cap at this resonance damping: {cap * d**2 * 1e18:.2e} nm^2")
print(f"Forbidden a1: {a1_bad:.4f}; zone-edge alpha: {bad_edge:.4f}")
print(f"Growth for wavelengths below: {2 * np.pi * d / x_bad * 1e9:.3f} nm")
print(f"Zone-edge growth time: {growth_time * 1e12:.3f} ps")
print(f"Open film, uniform mode alpha: {film_alpha[0]:.7f}")
print(f"Open film, first standing mode alpha: {film_alpha[1]:.7f}")
print(f"Bulk alpha change, first minus uniform: {alpha(x1) - alpha(0):.2e}")
print(f"Surface shift, uniform mode: {film_alpha[0] - alpha(0):.2e}")
print(f"Surface shift, first mode: {film_alpha[1] - alpha(x1):.2e}")
print(f"Conductivity: {sigma / 1e6:.1f} MS/m")
print(f"Eddy damping, uniform mode: {eddy0:.2e}")
print(f"Eddy damping, first standing mode: {eddy1:.2e}")
print(f"Zone-edge magnon energy: {edge_energy / const.e * 1e3:.1f} meV")
print(f"Thermal energy at {T:.0f} K: {const.k * T / const.e * 1e3:.2f} meV")
print(f"Zone-edge population, quantum: {1 / np.expm1(ratio):.2e}")
print(f"Zone-edge population, classical: {1 / ratio:.3f}")
print(f"Electronic relaxation time: {tau * 1e15:.0f} fs")
print(f"omega tau: uniform {omega(0) * tau:.2e}, edge {omega(np.pi) * tau:.2f}")
print(f"Wavelength where omega tau = 1: {2 * np.pi * d / x_tau * 1e9:.2f} nm")
print("ALL CHECKS PASSED")
```

It prints:

```
Spectrum test, largest error (reduced units): 1.5e-11
Energy-balance test, largest relative error: 3.6e-11
Smallest singular value at strong damping: 0.410
  its guaranteed lower bound: 0.200
Even ring, limit of +a1/a0: 0.500000
Even ring, limit of -a1/a0: 0.500000
Open chain of 2 sites, limit of |a1|/a0: 1.000000
Open chain of 3 sites, limit of |a1|/a0: 0.707107
Open chain of 8 sites, limit of |a1|/a0: 0.532089
Open chain of 100 sites, limit of |a1|/a0: 0.500242
Ring of 3 sites, limit of +a1/a0: 1.000000
Second-neighbour example, a1/a0: 0.7071
Second-neighbour example, a2/a0: 0.2500
Allowed run, growth rate measured, predicted (reduced): -0.08996, -0.08996
Forbidden run, growth rate measured, predicted (reduced): 0.26903, 0.26903
Layer spacing: 0.20 nm; layers: 100; thickness: 20.0 nm
Magnetisation: 800 kA/m
Exchange stiffness: 12 pJ/m
Applied field: 1.500 T; demagnetising field: 1.005 T
Internal field: 0.495 T
Exchange field per neighbour: 750.0 T
Gyromagnetic ratio: 1.7588e+11 rad/(s T)
Chosen a0: 0.0060; chosen a1: 0.0010
Largest allowed |a1| at this a0: 0.0030
Largest a1 at this resonance damping: 0.0020
q=0: alpha 0.0080000, frequency 13.847 GHz, amplitude lifetime 1436.8 ps
q=pi/(100d): alpha 0.0079990, frequency 34.564 GHz, amplitude lifetime 575.65 ps
q=pi/(2d): alpha 0.0060000, frequency 42001.070 GHz, amplitude lifetime 0.63155 ps
q=pi/d: alpha 0.0040000, frequency 83989.973 GHz, amplitude lifetime 0.47373 ps
Long-wave coefficient a1 d^2: 4.00e-05 nm^2
Its cap at this resonance damping: 8.00e-05 nm^2
Forbidden a1: 0.0040; zone-edge alpha: -0.0020
Growth for wavelengths below: 0.520 nm
Zone-edge growth time: 0.947 ps
Open film, uniform mode alpha: 0.0079800
Open film, first standing mode alpha: 0.0079590
Bulk alpha change, first minus uniform: -9.87e-07
Surface shift, uniform mode: -2.00e-05
Surface shift, first mode: -4.00e-05
Conductivity: 4.0 MS/m
Eddy damping, uniform mode: 2.96e-05
Eddy damping, first standing mode: 6.82e-06
Zone-edge magnon energy: 347.4 meV
Thermal energy at 300 K: 25.85 meV
Zone-edge population, quantum: 1.46e-06
Zone-edge population, classical: 0.074
Electronic relaxation time: 10 fs
omega tau: uniform 8.70e-04, edge 5.28
Wavelength where omega tau = 1: 1.40 nm
ALL CHECKS PASSED
```
